# Curie temperature of a classical ferromagnet: Tyablikov (RPA) value and its mean-field bound

## Problem

Unit vectors $\mathbf e_i$ on a three-dimensional Bravais lattice of $N$ sites have the energy

$$H=-\sum_{i\neq l}J_{il}\,\mathbf e_i\cdot\mathbf e_l-h\sum_i e_i^z .$$

(a) Derive the Curie temperature in the random-phase approximation (RPA) with Tyablikov decoupling. (b) Derive the mean-field (MFA) value and show that it is an upper bound to the RPA value. (c) Evaluate the ratio for nearest-neighbour coupling on the cubic lattices. (d) Apply the result to a nearest-neighbour model of bcc iron.

## Premises and conventions

- The sum in $H$ runs over ordered pairs, so each bond appears twice and contributes $-2J_{il}\,\mathbf e_i\cdot\mathbf e_l$. The field $h$ is an energy.
- $J_{il}$ depends on $\mathbf R_i-\mathbf R_l$ alone, is even in it and has finite range, and $J_{ii}=0$. Its transform is $J(\mathbf q)=\sum_l J_{0l}\,e^{i\mathbf q\cdot\mathbf R_l}$.
- $\Delta_{\mathbf q}=J(0)-J(\mathbf q)$ is positive except at $\mathbf q=0$ and its equivalents, where it vanishes quadratically with positive curvature in every direction.
- The limit $N\to\infty$ is taken before $h\to0^+$. Then $\frac1N\sum_{\mathbf q}$ is an average over the Brillouin zone. In three dimensions the average of $1/\Delta_{\mathbf q}$ converges, because the volume element $q^2\,dq$ cancels the divergence $1/q^2$.
- $m=\langle e_i^z\rangle$ and $\beta=1/(k_BT)$. In each approximation, $T_c$ is the upper limit of the temperatures at which the zero-field equation has a solution $m>0$.

## (a) RPA Curie temperature

**Step 1: an identity for thermal averages.** Describe each unit vector by its azimuth $\varphi$ and by $z=e^z$, with solid-angle element $d\varphi\,dz$. Define the Poisson bracket, summed over sites, by

$$\{A,B\}=\sum_i\left(\frac{\partial A}{\partial\varphi_i}\frac{\partial B}{\partial z_i}-\frac{\partial A}{\partial z_i}\frac{\partial B}{\partial\varphi_i}\right).$$

With $e^x=\sqrt{1-z^2}\cos\varphi$ and $e^y=\sqrt{1-z^2}\sin\varphi$ this gives

$$\{e^x,e^y\}=e^z,\qquad \{e^x,e^z\}=-e^y .$$

Each term of the bracket equals $\partial_\varphi(A\,\partial_zB)-\partial_z(A\,\partial_\varphi B)$. Its integral over the sphere is zero for smooth $A$ and $B$: the first part is periodic in $\varphi$, and $\partial_\varphi B$ vanishes at the poles. Applying this to $\{A,Be^{-\beta H}\}$ and using the product rule,

$$\langle\{A,B\}\rangle=\beta\,\langle B\,\{A,H\}\rangle. \tag{1}$$

**Step 2: the bracket with $H$.** Since each bond occurs twice, $\partial H/\partial e_i^y=-2\sum_lJ_{il}e_l^y$ and $\partial H/\partial e_i^z=-h-2\sum_lJ_{il}e_l^z$. The chain rule gives

$$\{e_i^x,H\}=h\,e_i^y+2\sum_lJ_{il}\left(e_i^y e_l^z-e_i^z e_l^y\right).$$

**Step 3: decoupling.** The Tyablikov approximation replaces $e^z$ by its average $m$ in these products:

$$\{e_i^x,H\}\;\to\;h\,e_i^y+2m\sum_lJ_{il}\left(e_i^y-e_l^y\right). \tag{2}$$

**Step 4: correlations.** Put $A=e_i^x$ and $B=e_0^y f(e_0^z)$ in (1), with an arbitrary polynomial $f$. The left side is $\delta_{i0}\,a$ with

$$a=\left\langle e_0^z f-(e_0^y)^2f'\right\rangle .$$

With $C_i=\langle e_i^y\,e_0^y f(e_0^z)\rangle$, equation (2) turns (1) into

$$\delta_{i0}\,a=\beta\Big[hC_i+2m\sum_lJ_{il}(C_i-C_l)\Big].$$

This is a lattice convolution. Its Fourier transform is $a=\beta\,[h+2m\Delta_{\mathbf q}]\,C_{\mathbf q}$, and transforming back to site 0 gives

$$C_0=\Phi\,a,\qquad \Phi=\frac{k_BT}{N}\sum_{\mathbf q}\frac1{h+2m\Delta_{\mathbf q}} . \tag{3}$$

**Step 5: distribution of one spin.** Let $P(z)$ be the probability density of $e_0^z$. By rotational symmetry about the field, $(e_0^y)^2$ may be replaced by $(1-z^2)/2$ in averages with functions of $z$. Equation (3) becomes

$$\int_{-1}^{1}\frac{1-z^2}{2}fP\,dz=\Phi\int_{-1}^{1}\left[zf-\frac{1-z^2}{2}f'\right]P\,dz .$$

Integrate the $f'$ term by parts. The boundary term vanishes, and

$$-\int\frac{1-z^2}{2}f'P\,dz=\int f\left[-zP+\frac{1-z^2}{2}P'\right]dz .$$

The terms in $zfP$ cancel. Since $f$ is arbitrary, $P=\Phi P'$, so $P\propto e^{z/\Phi}$. The mean of $z$ is therefore

$$m=L(1/\Phi),\qquad L(x)=\coth x-\frac1x . \tag{4}$$

**Step 6: zero field.** Define

$$g=\frac1N\sum_{\mathbf q}\frac1{\Delta_{\mathbf q}} .$$

For $h\to0^+$ with $m>0$, equation (3) gives $\Phi=k_BT\,g/(2m)$. Equation (4) becomes

$$m=L(x),\qquad x=\frac{2m}{g\,k_BT}\quad\Longrightarrow\quad \frac{L(x)}{x}=\frac{g\,k_BT}{2}. \tag{5}$$

The partial-fraction series of the hyperbolic cotangent gives

$$\frac{L(x)}x=\sum_{n=1}^\infty\frac{2}{x^2+n^2\pi^2}.$$

For $x>0$ this decreases strictly from $\sum_n2/(n^2\pi^2)=1/3$ to zero. Equation (5) has a solution $x>0$ precisely when $g\,k_BT/2<1/3$. Hence

$$\boxed{\frac1{k_BT_c^{\rm RPA}}=\frac32\,\frac1N\sum_{\mathbf q}\frac1{J(0)-J(\mathbf q)}} \tag{6}$$

As $T$ approaches this value from below, $x\to0$ and $m\to0$, so the transition is continuous within the approximation.

## (b) Mean-field value and the bound

In mean field, every neighbour of a spin is replaced by its average. The spin then has energy $-[h+2J(0)m]\,e^z$, and $P\propto e^{\beta[h+2J(0)m]z}$. At $h=0$,

$$m=L\!\left(\frac{2J(0)m}{k_BT}\right).$$

This is (5) with $1/g$ replaced by $J(0)$, so the same argument gives

$$\boxed{k_BT_c^{\rm MFA}=\frac23J(0)} \tag{7}$$

The zone average of $J(\mathbf q)$ is the on-site term $J_{00}=0$, so

$$\frac1N\sum_{\mathbf q}\Delta_{\mathbf q}=J(0).$$

Thus $J(0)$ is the arithmetic mean of $\Delta_{\mathbf q}$, while $1/g$ is its harmonic mean. The Cauchy–Schwarz inequality gives

$$1=\left(\frac1N\sum_{\mathbf q}\sqrt{\Delta_{\mathbf q}}\,\frac1{\sqrt{\Delta_{\mathbf q}}}\right)^2\le J(0)\,g,$$

and therefore

$$\boxed{T_c^{\rm RPA}\le T_c^{\rm MFA}}$$

Equality would require a constant $\Delta_{\mathbf q}$. Here $\Delta_{\mathbf q}$ is continuous, vanishes at $\mathbf q=0$ and is positive elsewhere, so the inequality is strict.

The means are also means of magnon energies. At $h=0$, equation (2) and its counterpart for $e^y$ read $\dot e^x_{\mathbf q}=2m\Delta_{\mathbf q}e^y_{\mathbf q}$ and $\dot e^y_{\mathbf q}=-2m\Delta_{\mathbf q}e^x_{\mathbf q}$, with time scaled by the spin angular momentum. The precession frequency is proportional to $\Delta_{\mathbf q}$, with a factor independent of $\mathbf q$.

## (c) Nearest-neighbour coupling

For $\nu$ nearest neighbours with coupling $J_1>0$, $J(\mathbf q)=\nu J_1\gamma_{\mathbf q}$ with $\gamma_0=1$. Equations (6) and (7) give

$$\frac{T_c^{\rm RPA}}{T_c^{\rm MFA}}=\frac1W,\qquad W=\left\langle\frac1{1-\gamma}\right\rangle_{\mathbf q}. \tag{8}$$

Let $a_0$ be the cubic lattice constant. Use $(x,y,z)=\mathbf q a_0$ for sc and $\mathbf q a_0/2$ for bcc and fcc, and write $X=\cos x$, $Y=\cos y$, $Z=\cos z$. Then

$$\gamma_{\rm sc}=\frac{X+Y+Z}3,\quad \gamma_{\rm bcc}=XYZ,\quad \gamma_{\rm fcc}=\frac{XY+YZ+ZX}3 .$$

By periodicity and reflection symmetry, the zone average equals the average over $0\le x,y,z\le\pi$.

**bcc.** The substitution $x\to\pi-x$ reverses the sign of $\gamma$. Averaging the two forms gives $W=\langle1/(1-\gamma^2)\rangle$, a series of positive terms. Since $\langle\cos^{2n}x\rangle=\binom{2n}{n}/4^n=(1/2)_n/n!$,

$$W_{\rm bcc}=\sum_{n=0}^\infty\left[\frac{(1/2)_n}{n!}\right]^3={}_3F_2\!\left(\tfrac12,\tfrac12,\tfrac12;1,1;1\right).$$

Clausen's identity, continued to argument 1 where the series converge, makes this the square of ${}_2F_1(\frac14,\frac14;1;1)$. Gauss's theorem gives the latter as $\sqrt\pi/\Gamma(3/4)^2$, its condition $1-\frac14-\frac14>0$ being met. Thus

$$W_{\rm bcc}=\frac{\pi}{\Gamma(3/4)^4}. \tag{9}$$

**sc and fcc.** First integrate over $z$ with $\frac1\pi\int_0^\pi dz/(A-B\cos z)=1/\sqrt{A^2-B^2}$, valid for $A>|B|$. The results are

$$\text{sc:}\quad\frac{3}{\sqrt{(2-X-Y)(4-X-Y)}},$$

$$\text{fcc:}\quad\frac3{\sqrt{[4-(1+X)(1+Y)]\,[4-(1-X)(1-Y)]}} .$$

Under each root stand two factors linear in $\cos y$. Let the first run from $p$ at $y=0$ to $q$ at $y=\pi$, and the second from $r$ to $s$. With $t=\tan(y/2)$ and then $t=\sqrt{p/q}\,\tan\theta$,

$$\int_0^\pi\frac{dy}{\sqrt{\cdots}}=\int_0^\infty\frac{2\,dt}{\sqrt{(p+qt^2)(r+st^2)}}=\frac{2}{\sqrt{qr}}\,K\!\left(1-\frac{ps}{qr}\right),$$

where $K(\kappa)=\int_0^{\pi/2}d\theta/\sqrt{1-\kappa\sin^2\theta}$.

For sc, $(p,q,r,s)=(1-X,\,3-X,\,3-X,\,5-X)$. For fcc, $(p,q,r,s)=(2-2X,\,4,\,4,\,2+2X)$. Hence

$$W_{\rm sc}=\frac6{\pi^2}\int_0^\pi\frac{dx}{3-\cos x}\,K\!\left(\frac4{(3-\cos x)^2}\right),$$

$$W_{\rm fcc}=\frac3{\pi^2}\int_0^{\pi/2}dx\,K\!\left(\frac{3+\cos^2x}4\right).$$

These are Watson's triple integrals, whose known values in gamma functions are

$$W_{\rm sc}=\frac{\sqrt6}{32\pi^3}\,\Gamma\!\left(\tfrac1{24}\right)\Gamma\!\left(\tfrac5{24}\right)\Gamma\!\left(\tfrac7{24}\right)\Gamma\!\left(\tfrac{11}{24}\right),\qquad W_{\rm fcc}=\frac{9\,\Gamma(1/3)^6}{2^{14/3}\pi^4}.$$

| Lattice | $\nu$ | $W$ | $T_c^{\rm RPA}/T_c^{\rm MFA}=1/W$ |
|---|---:|---:|---:|
| sc | 6 | 1.516 | 0.659 |
| bcc | 8 | 1.393 | 0.718 |
| fcc | 12 | 1.345 | 0.744 |

## (d) Numerical illustration: a model of bcc iron

Represent bcc iron by classical unit spins with nearest-neighbour coupling alone. Fix $J_1$ by requiring that the RPA temperature equal the compiled Curie temperature of bcc Fe, 1043 K (listed by Brännvall, 2024).

With $J(0)=8J_1$, equations (6) and (8) give

$$k_BT_c^{\rm RPA}=\frac{16J_1}{3W_{\rm bcc}}\quad\Longrightarrow\quad J_1=\frac{3W_{\rm bcc}}{16}\,k_BT_c^{\rm RPA}.$$

The model coupling is $J_1=$ 23.5 meV, so $J(0)=$ 188 meV. Inserting the same $J(0)$ in (7) gives

$$T_c^{\rm MFA}=\frac{2J(0)}{3k_B}=W_{\rm bcc}\,T_c^{\rm RPA},$$

which is 1453 K. For this model, mean field lies 39.3 percent above the RPA temperature of 1043 K, in accordance with the bound.